# Copper resistivity from grain size with the Mayadas-Shatzkes formula: a numerical check

```python
# Result under test (Mayadas-Shatzkes resistivity of a polycrystalline metal):
#   rho = rho0 / f(alpha),  alpha = (lam/D) * R/(1-R),
#   f(alpha) = 1 - 3 alpha/2 + 3 alpha^2 - 3 alpha^3 ln(1 + 1/alpha).
# rho0: bulk resistivity; lam: bulk mean free path; D: mean boundary spacing
# along the current; R: customary fitted boundary coefficient.
# mu = |k_x|/k_F, with x along the current. A delta barrier of strength S has
# b = (m S/(hbar^2 k_F))^2 and true normal-incidence reflection r = b/(1+b).
# The microscopic derivation gives alpha = 2 (lam/D) b, so r = R/(2-R).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def ms_factor(alpha):
    return 1 - 1.5*alpha + 3*alpha**2 - 3*alpha**3*np.log1p(1/alpha)


def ms_alpha(mean_path, spacing, coefficient):
    return mean_path/spacing*coefficient/(1-coefficient)


def resistivity(bulk, mean_path, spacing, coefficient):
    return bulk/ms_factor(ms_alpha(mean_path, spacing, coefficient))


def barrier_reflection(k, strength, width=0.002):
    """Match waves at a narrow square barrier; hbar = m = k_F = 1."""
    q = np.sqrt(complex(k*k - 2*strength/width))
    inside = np.exp(1j*q*width)
    outside = np.exp(1j*k*width)
    matrix = np.array([[1, -1, -1, 0],
                       [k, q, -q, 0],
                       [0, inside, 1/inside, -outside],
                       [0, q*inside, -q/inside, -k*outside]], complex)
    answer = np.linalg.solve(matrix, np.array([-1, k, 0, 0], complex))
    return abs(answer[0])**2


nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes+1)/2, weights/2


def boltzmann_conductivity(reversal_rate):
    """Solve collision equation; rates are in units of the bulk rate."""
    n = len(nodes)
    cosines = np.concatenate([nodes, -nodes])
    average = np.concatenate([weights, weights])/2
    rates = np.concatenate([reversal_rate, reversal_rate])
    collision = np.diag(1+rates) - np.tile(average, (2*n, 1))
    for i in range(2*n):
        collision[i, (i+n) % (2*n)] -= rates[i]
    response = np.linalg.lstsq(collision, cosines, rcond=None)[0]
    return 3*np.sum(average*cosines*response)


def film_factor(alpha, kappa):
    """Conductivity ratio for diffuse surfaces; kappa = thickness/lam."""
    u = nodes[:, None]
    phi = np.pi/2*nodes[None, :]
    mu = np.sqrt(1-u*u)*np.cos(phi)
    total_rate = 1+alpha/mu
    surface = 1-u/(kappa*total_rate)*(1-np.exp(-kappa*total_rate/u))
    return 3*np.sum(weights[:, None]*weights[None, :]
                    * mu**2/total_rate*surface)


def flight_conductivity(alpha, kappa, count=400000):
    """Random flights with boundary reversals and randomizing collisions."""
    u = np.abs(rng.uniform(-1, 1, count))
    mu = np.abs(np.sqrt(1-u*u)*np.cos(rng.uniform(0, 2*np.pi, count)))
    distance = rng.uniform(0, kappa, count)
    left = np.minimum(rng.exponential(1, count), distance/u)
    displacement = np.zeros(count)
    active = np.flatnonzero(mu > 0.01)  # omitted current is below 1e-5
    sign = 1.0
    while active.size:
        wait = rng.exponential(2*mu[active]/alpha)
        step = np.minimum(wait, left[active])
        displacement[active] += sign*step
        left[active] -= step
        active = active[left[active] > 0]
        sign = -sign
    return 3*np.mean(mu**2*displacement)


# Example inputs: rough typical values for fine-grained plated copper.
rho0, lam, D, R = 1.7, 39.0, 40.0, 0.3  # microohm cm, nm, nm, dimensionless
lattice = 0.3615  # nm, rough copper lattice constant
spread = 8.0  # nm, chosen standard deviation of boundary spacing
alpha = ms_alpha(lam, D, R)
factor = ms_factor(alpha)
rho = rho0/factor
b = R/(2*(1-R))
r_true = b/(1+b)

# Closed form against its defining angular integral.
for a in (0.03, alpha, 3.0):
    integral = 3*quad(lambda x: x**3/(x+a), 0, 1, epsabs=1e-12)[0]
    assert abs(integral-ms_factor(a)) < 1e-9

# Delta-barrier law against wave matching; finite width limits accuracy.
for strength_squared in (0.001, b):
    for mu in (0.1, 0.4, 1.0):
        numerical = barrier_reflection(mu, np.sqrt(strength_squared))
        formula = strength_squared/(mu**2+strength_squared)
        assert abs(numerical/formula-1) < 2e-3

# Microscopic factor of two, using weak barriers and many boundaries per path.
weak_b, path_ratio = 0.001, 200.0
weak_r = np.array([barrier_reflection(x, np.sqrt(weak_b)) for x in nodes])
weak_sigma = boltzmann_conductivity(path_ratio*nodes*weak_r)
assert abs(weak_sigma/ms_factor(2*path_ratio*weak_b)-1) < 4e-3
assert abs(weak_sigma/ms_factor(path_ratio*weak_b)-1) > 0.1

# Random flights: the tolerance covers several sampling standard errors.
bulk_flights = flight_conductivity(alpha, 1e6)
assert abs(bulk_flights-factor) < 0.01
thin_flights = flight_conductivity(alpha, 40/lam)
assert abs(thin_flights-film_factor(alpha, 40/lam)) < 0.01
assert abs(film_factor(1e-10, 20)-(1-3/(8*20))) < 1e-6

# Weak and strong boundary limits, evaluated without cancellation loss.
mp.mp.dps = 50


def precise_ratio(a):
    a = mp.mpf(a)
    return 1/(1-3*a/2+3*a**2-3*a**3*mp.log(1+1/a))


small = mp.mpf('0.0001')
assert abs((precise_ratio(small)-1-3*small/2)/small**2+0.75) < 0.01
assert abs(precise_ratio(10000)-mp.mpf(40000)/3-mp.mpf(16)/15) < 0.001

# Free-electron compatibility and loss of interference.
density = 4/(lattice*1e-9)**3
kf = (3*np.pi**2*density)**(1/3)
product_free = const.hbar*kf/(density*const.e**2)
product_input = rho0*1e-8*lam*1e-9
assert abs(product_input/product_free-1) < 0.05
positions = np.cumsum(rng.normal(D, spread, (2000, 400)), axis=1)
phases = np.exp(2j*kf*1e-9*0.3*positions)
interference = np.mean(np.abs(phases.sum(axis=1))**2)/400
assert abs(interference-1) < 0.12  # about five sampling standard errors
mu_grazing = 1/(np.sqrt(2)*kf*1e-9*spread)
grazing_share = 3*quad(lambda x: x**3/(x+alpha), 0, mu_grazing)[0]/factor

# Inverse problem, estimates of neglected effects and two comparisons.
# The hot bulk value assumes resistivity proportional to temperature, which
# somewhat underestimates the rise for copper.
# rho_chord puts a sphere's mean chord into the formula for boundaries
# perpendicular to the current; it does not describe curved or tilted ones.
# rho_full leaves out returns to the same boundary, so its difference from rho
# is neither a correction to the formula nor an estimate of its error.
target = 2.0
D_target = brentq(lambda d: resistivity(rho0, lam, d, R)-target, 10, 5000)
rho_500 = rho0/film_factor(alpha, 500/lam)
rho_40 = rho0/film_factor(alpha, 40/lam)
T_room, T_use = 293.0, 373.0
rho0_hot = rho0*T_use/T_room
lam_hot = lam*T_room/T_use
rho_hot = resistivity(rho0_hot, lam_hot, D, R)
chord_ratio = quad(lambda x: 2*x*np.sqrt(1-x*x), 0, 1)[0]
assert abs(chord_ratio-2/3) < 1e-8
rho_chord = resistivity(rho0, lam, chord_ratio*D, R)
full_reflection = b/(nodes**2+b)
rho_full = rho0/boltzmann_conductivity(lam/D*nodes*full_reflection)
S_barrier = const.hbar**2*kf*np.sqrt(b)/const.m_e/const.e*1e9

print(f"Bulk resistivity rho0 = {rho0:.2f} microohm cm")
print(f"Bulk mean free path lambda = {lam:.1f} nm")
print(f"Mean boundary spacing D = {D:.1f} nm")
print(f"Mayadas-Shatzkes coefficient R = {R:.2f}")
print(f"lambda/D = {lam/D:.4f}")
print(f"R/(1-R) = {R/(1-R):.5f}")
print(f"alpha = {alpha:.5f}")
print(f"Term -3 alpha/2 = {-1.5*alpha:.5f}")
print(f"Term +3 alpha^2 = {3*alpha**2:.5f}")
print(f"ln(1+1/alpha) = {np.log1p(1/alpha):.5f}")
print(f"Logarithmic term = {-3*alpha**3*np.log1p(1/alpha):.5f}")
print(f"f(alpha) = rho0/rho = {factor:.5f}")
print(f"rho/rho0 = {1/factor:.4f}")
print(f"Copper resistivity rho = {rho:.3f} microohm cm")
print(f"Copper resistivity rho = {rho*1e-8:.3e} ohm m")
print(f"Excess over bulk = {rho-rho0:.3f} microohm cm")
print(f"First-order estimate = {rho0*(1+1.5*alpha):.3f} microohm cm")
print(f"Random-flight rho0/rho = {bulk_flights:.4f}")
for spacing in (20, 100, 400):
    value = resistivity(rho0, lam, spacing, R)
    print(f"rho at D = {spacing} nm: {value:.3f} microohm cm")
for coefficient in (0.2, 0.4):
    value = resistivity(rho0, lam, D, coefficient)
    print(f"rho at R = {coefficient:.1f}: {value:.3f} microohm cm")
print(f"Target resistivity = {target:.2f} microohm cm")
print(f"Boundary spacing for target = {D_target:.1f} nm")
print(f"Delta-barrier parameter b = {b:.4f}")
print(f"True normal-incidence reflection r = {r_true:.4f}")
print(f"Equivalent barrier strength S = {S_barrier:.3f} eV nm")
print(f"Rough copper lattice constant = {lattice:.4f} nm")
print(f"Free-electron density = {density:.3e} m^-3")
print(f"Free-electron k_F = {kf*1e-9:.2f} nm^-1")
print(f"Input rho0*lambda = {product_input:.3e} ohm m^2")
print(f"Free-electron rho0*lambda = {product_free:.3e} ohm m^2")
print(f"rho, diffuse 500 nm film = {rho_500:.3f} microohm cm")
print(f"rho, diffuse 40 nm film = {rho_40:.3f} microohm cm")
print(f"Room and use temperatures = {T_room:.0f}, {T_use:.0f} K")
print(f"Estimated bulk rho0 at use = {rho0_hot:.3f} microohm cm")
print(f"Estimated lambda at use = {lam_hot:.2f} nm")
print(f"Estimated film rho at use = {rho_hot:.3f} microohm cm")
print(f"Sphere mean chord/diameter = {chord_ratio:.4f}")
print(f"rho, perpendicular planes at sphere mean-chord spacing = {rho_chord:.3f} microohm cm")
print(f"rho with full r(mu), returns to same boundary omitted = {rho_full:.3f} microohm cm")
print(f"Boundary-spacing spread = {spread:.1f} nm")
print(f"Simulated interference factor at mu=0.3 = {interference:.3f}")
print(f"Grazing mu scale for interference = {mu_grazing:.5f}")
print(f"Current share below grazing scale = {grazing_share:.2e}")
print("every check passed")
```

Printed output:

```
Bulk resistivity rho0 = 1.70 microohm cm
Bulk mean free path lambda = 39.0 nm
Mean boundary spacing D = 40.0 nm
Mayadas-Shatzkes coefficient R = 0.30
lambda/D = 0.9750
R/(1-R) = 0.42857
alpha = 0.41786
Term -3 alpha/2 = -0.62679
Term +3 alpha^2 = 0.52381
ln(1+1/alpha) = 1.22176
Logarithmic term = -0.26742
f(alpha) = rho0/rho = 0.62961
rho/rho0 = 1.5883
Copper resistivity rho = 2.700 microohm cm
Copper resistivity rho = 2.700e-08 ohm m
Excess over bulk = 1.000 microohm cm
First-order estimate = 2.766 microohm cm
Random-flight rho0/rho = 0.6278
rho at D = 20 nm: 3.665 microohm cm
rho at D = 100 nm: 2.110 microohm cm
rho at D = 400 nm: 1.805 microohm cm
rho at R = 0.2: 2.292 microohm cm
rho at R = 0.4: 3.238 microohm cm
Target resistivity = 2.00 microohm cm
Boundary spacing for target = 137.5 nm
Delta-barrier parameter b = 0.2143
True normal-incidence reflection r = 0.1765
Equivalent barrier strength S = 0.479 eV nm
Rough copper lattice constant = 0.3615 nm
Free-electron density = 8.467e+28 m^-3
Free-electron k_F = 13.58 nm^-1
Input rho0*lambda = 6.630e-16 ohm m^2
Free-electron rho0*lambda = 6.591e-16 ohm m^2
rho, diffuse 500 nm film = 2.748 microohm cm
rho, diffuse 40 nm film = 3.403 microohm cm
Room and use temperatures = 293, 373 K
Estimated bulk rho0 at use = 2.164 microohm cm
Estimated lambda at use = 30.64 nm
Estimated film rho at use = 3.171 microohm cm
Sphere mean chord/diameter = 0.6667
rho, perpendicular planes at sphere mean-chord spacing = 3.184 microohm cm
rho with full r(mu), returns to same boundary omitted = 2.368 microohm cm
Boundary-spacing spread = 8.0 nm
Simulated interference factor at mu=0.3 = 1.008
Grazing mu scale for interference = 0.00651
Current share below grazing scale = 5.05e-09
every check passed
```
